**Bias waveform from a two-peak ion energy distribution**

For constant ion flux and instantaneous transit, the program builds the sheath voltage $V_s$ from $eV_s(t)=Q(t/T)-E_0$, where $Q$ is the inverse cumulative target distribution, $T$ the period and $E_0$ the ion energy at the sheath edge. It asserts that the dwell times of the 1000-sample waveform reproduce each target bin weight to within about 0.001 of all ions, and that the largest cumulative error is 0.0005. It also asserts that a 5% reset pulse balances electron and ion charge, and that a forward circuit calculation from an uncharged surface recovers the designed distribution. The mean energy displacement is 0.1 eV with the charging ramp in the generator voltage and 36 eV without it. Further assertions cover the finite-slew formula, the Child-law current, static ion transit and the fall of the transit error with longer periods. In the prescribed-field particle model, finite transit displaces ion energies by 4.8 eV on average at 5 µs and by 0.38 eV at 80 µs. Plasma potential and density are held steady throughout, so the program is not a self-consistent reactor simulation.

## Verification by program

```python
"""
Result under test: with constant ion flux and instantaneous sheath transit, the
waveform  e*Vs(t) = Q(t/T) - E0  delivers a chosen ion energy distribution f(E).
Q: generalized inverse of the cumulative distribution F of f; T: period;
Vs: sheath voltage (edge minus surface); E0 = Te/2: ion energy at sheath edge.
With a series capacitance C per area, a reset pulse of phase fraction delta
supplies the electrons that balance the ion charge; the generator voltage Vg
then contains a ramp that cancels charging by the ion current density Ji.
Energies are in eV, voltages in V, gas pressure in mTorr, ion angles in degrees,
and all other internal quantities in SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid

e, eps0, m_e = const.e, const.epsilon_0, const.m_e
M = 39.948 * const.atomic_mass
Te, n_edge, T, C = 3.0, 2e16, 5e-6, 40e-12 * 1e4
E0, delta = Te / 2, 0.05
centres, weights, half = (50.0, 150.0), (0.6, 0.4), 10.0
gap_lo, gap_hi = centres[0] + half, centres[1] - half


def target_pdf(E):
    total = 0.0
    for c, w in zip(centres, weights):
        x = (np.asarray(E) - c) / half
        total = total + np.where(abs(x) < 1,
                                 w * (1 + np.cos(np.pi * x)) / (2 * half), 0.0)
    return total


def target_cdf(E):
    total = 0.0
    for c, w in zip(centres, weights):
        x = np.clip((np.asarray(E) - c) / half, -1, 1)
        total = total + w * (1 + x + np.sin(np.pi * x) / np.pi) / 2
    return total


# Numerical inversion uses only the tabulated density.
E_grid = np.linspace(35, 165, 26001)
cdf_grid = cumulative_trapezoid(target_pdf(E_grid), E_grid, initial=0)
cdf_grid /= cdf_grid[-1]


def quantile(u):
    i = np.clip(np.searchsorted(cdf_grid, u, side="left"), 1, len(E_grid) - 1)
    part = (u - cdf_grid[i - 1]) / (cdf_grid[i] - cdf_grid[i - 1])
    return E_grid[i - 1] + part * (E_grid[i] - E_grid[i - 1])


def phases(n):
    return (np.arange(n) + 0.5) / n


def cdf_error(samples):
    F = target_cdf(np.sort(samples))
    k = np.arange(len(F))
    return max(np.max((k + 1) / len(F) - F), np.max(F - k / len(F)))


# Dwell-time rule on a sine, with two branches per period.
sine = 100 + 50 * np.sin(2 * np.pi * phases(200000))


def sine_density(E):
    phase = np.arcsin((E - 100) / 50)
    slope_times_T = 2 * np.pi * 50 * np.cos(phase)
    return 2 / slope_times_T


assert abs(np.mean((sine > 60) & (sine < 110))
           - quad(sine_density, 60, 110)[0]) < 5e-5

# Ideal two-peak waveform and recovery from its dwell times.
N = 1000
ideal = quantile(phases(N))
ks = cdf_error(ideal)
assert abs(ks - 0.5 / N) < 1e-5
assert cdf_error(quantile(abs(1 - 2 * phases(N)))) < 1.01 / N
edges = [40, 45, 50, 55, 60, 140, 145, 150, 155, 160]
bins = []
for lo, hi in zip(edges[:-1], edges[1:]):
    wanted = quad(lambda E: float(target_pdf(E)), lo, hi)[0]
    found = np.mean((ideal > lo) & (ideal <= hi))
    assert abs(wanted - found) < 1.01 / N
    bins.append((lo, hi, wanted, found))
du = 1e-3
slope = (quantile(0.3 + du) - quantile(0.3 - du)) / (2 * du * T)
slope_formula = 1 / (T * float(target_pdf(50.0)))
assert abs(slope / slope_formula - 1) < 1e-3

# Electron balance and reset level.
uB = np.sqrt(e * Te / M)
Ji = e * n_edge * uB
Je_sat = e * n_edge * np.sqrt(8 * e * Te / (np.pi * m_e)) / 4
Vf = Te * np.log(np.sqrt(M / (2 * np.pi * m_e)))
assert abs(Je_sat * np.exp(-Vf / Te) / Ji - 1) < 1e-10
Vr = Vf + Te * np.log(delta)
Er = Vr + E0
delta_min = np.sqrt(2 * np.pi * m_e / M)
assert delta > delta_min and Vr > 0


def quantile_total(u):
    u = np.asarray(u)
    ion_u = np.clip((u - delta) / (1 - delta), 1e-12, 1)
    return np.where(u <= delta, Er, quantile(ion_u))


def distance(energies):
    """Mean energy displacement between sorted ions and the full target."""
    return np.mean(abs(np.sort(energies) - quantile_total(phases(len(energies)))))


ratio_ideal = Je_sat * np.mean(np.exp(-(ideal - E0) / Te)) / Ji
V_many = quantile_total(phases(20000)) - E0
ratio_reset = Je_sat * np.mean(np.exp(-V_many / Te)) / Ji
assert ratio_ideal < 0.01
assert abs(ratio_reset - 1) < 2e-3

# Child-law sheath.
debye = np.sqrt(eps0 * Te / (e * n_edge))


def width(V):
    return np.sqrt(2) / 3 * debye * (2 * V / Te) ** 0.75


def wall_field(V):
    V = np.asarray(V, dtype=float)
    safe = np.maximum(V, 1e-30)
    return np.where(V > 0, 4 * safe / (3 * width(safe)), 0.0)


V_high = centres[1] - E0
s_high = width(V_high)
J_child = 4 / 9 * eps0 * np.sqrt(2 * e / M) * V_high**1.5 / s_high**2
assert abs(J_child / Ji - 1) < 1e-10

# Generator design, followed by a forward solution from an uncharged surface.
steps = 10000
ph = phases(steps)
Vs = quantile_total(ph) - E0
q_design = np.where(ph < delta, Ji * T * ph * (1 - 1 / delta),
                    Ji * T * (ph - 1))
Vg = -Vs - (q_design + eps0 * wall_field(Vs)) / C
Vg -= Vg.mean()
V_table = np.concatenate((np.linspace(-600, 0, 600, endpoint=False),
                          600 * np.linspace(0, 1, 5000)**3))
charge_table = C * V_table + eps0 * wall_field(V_table)


def surface_response(generator, periods=4):
    q, dt = 0.0, T / steps
    result = np.empty(steps)
    first = None
    for _ in range(periods):
        for k in range(steps):
            V = float(np.interp(-q - C * generator[k], charge_table, V_table))
            if first is None:
                first = V
            result[k] = V
            Je = Je_sat * np.exp(-max(V, 0.0) / Te)
            q += dt * (Ji - Je)
    return result, first


V_forward, V_start = surface_response(Vg)
plain = -Vs + Vs.mean()
V_plain, _ = surface_response(plain)
W_forward = distance(V_forward + E0)
W_plain = distance(V_plain + E0)
assert abs(V_start - Vs[0]) > 20
assert W_forward < 0.3
assert W_plain > 10
a, b = int(0.65 * steps), int(0.95 * steps)
droop = (V_plain[b] - Vs[b]) - (V_plain[a] - Vs[a])
droop_formula = -Ji * (b - a) * T / steps / C
assert abs(droop / droop_formula - 1) < 0.03

# Finite generator slew: follow the target with a limited rate.
slew = 2e9
n_slew = 50000
wanted_E = quantile_total(phases(n_slew))
limited = np.empty(n_slew)
value, max_change = float(wanted_E[0]), slew * T / n_slew
for _ in range(2):
    for k in range(n_slew):
        change = wanted_E[k] - value
        value += min(max(change, -max_change), max_change)
        limited[k] = value
gap_slew = np.mean((limited > gap_lo) & (limited < gap_hi))
gap_slew_formula = 2 * (gap_hi - gap_lo) / (slew * T)
assert abs(gap_slew - gap_slew_formula) < 4 / n_slew


def fly_ions(V_wave, period, n_ions=8000, dt=0.5e-9):
    """Constant injection at the widest sheath edge; prescribed Child field."""
    V_wave = np.asarray(V_wave)
    s_wave = width(V_wave)
    a_wave = e * wall_field(V_wave) / M
    z = np.full(n_ions, s_wave.max())
    v = np.full(n_ions, uB)
    start = phases(n_ions) * period
    label = np.arange(n_ions)
    energy, flight = np.empty(n_ions), np.empty(n_ions)
    for step in range(20000):
        now = start[label] + (step + 0.5) * dt
        j = (((now / period) % 1) * len(V_wave)).astype(int) % len(V_wave)
        z_mid = np.maximum(z - v * dt / 2, 0)
        acc = a_wave[j] * np.cbrt(np.maximum(1 - z_mid / s_wave[j], 0))
        z_new = z - v * dt - acc * dt**2 / 2
        hit = z_new <= 0
        if hit.any():
            energy[label[hit]] = (M / e) * (v[hit]**2 / 2 + acc[hit] * z[hit])
            flight[label[hit]] = step * dt + z[hit] / v[hit]
        keep = ~hit
        z, v, label = z_new[keep], (v + acc * dt)[keep], label[keep]
        if len(label) == 0:
            break
    assert len(label) == 0
    return energy, flight, ((start + flight) / period) % 1


# Static sheath test, then the same waveform at three periods.
E_static, t_static, _ = fly_ions(np.full(10, V_high), T, n_ions=10)
v_high = np.sqrt(2 * e * V_high / M)
transit_bound = 3 * s_high / v_high
transit_bohm = s_high * quad(
    lambda x: 1 / np.sqrt(uB**2 + v_high**2 * x**(4 / 3)), 0, 1)[0]
assert np.max(abs(E_static - centres[1])) < 0.2
assert abs(t_static.mean() / transit_bohm - 1) < 0.02
assert transit_bohm < transit_bound
transit_rows = []
for factor in (1, 4, 16):
    E_ion, _, arrival = fly_ions(V_many, factor * T)
    in_gap = np.mean((E_ion > gap_lo) & (E_ion < gap_hi))
    reset_flux = np.mean(arrival < delta) / delta
    transit_rows.append((factor * T, distance(E_ion), in_gap, reset_flux))
assert transit_rows[0][1] / transit_rows[1][1] > 2
assert 3 < transit_rows[1][1] / transit_rows[2][1] < 5

# Further neglected effects.
pressure_mTorr, gas_T, sigma, Ti = 2.0, 300.0, 1e-18, 0.05
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_T)
mfp = 1 / (gas_density * sigma)
collision = 1 - np.exp(-s_high / mfp)
angles = [np.degrees(np.arctan(np.sqrt(Ti / (2 * E)))) for E in centres]

print(f"Input: Te {Te:.1f} eV, edge density {n_edge/1e6:.1e} cm^-3")
print(f"Input: period {T*1e6:.1f} us, capacitance {C*1e8:.1f} pF/cm2")
print(f"Input: peaks {centres} eV, weights {weights}, half-width {half} eV")
print(f"Ideal waveform: {N} samples, largest CDF error {ks:.6f}")
print(f"Slope at 50 eV: {slope/1e6:.4f} eV/us; formula {slope_formula/1e6:.4f}")
print("Ideal waveform, phase t/T and ion energy (eV):")
for u in (0.1, 0.3, 0.5, 0.7, 0.8, 0.9):
    print(f"  {u:.2f}  {float(quantile(u)):.3f}")
print("Energy bin (eV), target weight, recovered weight:")
for lo, hi, wanted, found in bins:
    print(f"  {lo:3d}-{hi:3d}  {wanted:.5f}  {found:.5f}")
print(f"Ion current density: {Ji*0.1:.4f} mA/cm2")
print(f"Floating sheath voltage: {Vf:.3f} V")
print(f"Electron/ion charge ratio without reset: {ratio_ideal:.3e}")
print(f"Reset fraction {delta:.3f}; minimum fraction {delta_min:.5f}")
print(f"Reset sheath voltage {Vr:.3f} V; ion energy {Er:.3f} eV")
print(f"Electron/ion charge ratio with reset: {ratio_reset:.5f}")
print(f"Ion charging over one period, Ji*T/C: {Ji*T/C:.2f} V")
print("With reset: t/T, sheath voltage (V), zero-mean generator (V):")
for u in (0.01, 0.04, 0.10, 0.335, 0.60, 0.65, 0.81, 0.97):
    k = int(u * steps)
    print(f"  {u:.3f}  {Vs[k]:.2f}  {Vg[k]:.2f}")
print(f"Forward circuit: initial sheath voltage {V_start:.2f} V")
print(f"Mean energy displacement, with ramp: {W_forward:.3f} eV")
print(f"Mean energy displacement, without ramp: {W_plain:.2f} eV")
print(f"High-plateau droop vs design: {droop:.2f} V; formula {droop_formula:.2f} V")
print(f"Slew {slew/1e9:.1f} V/ns: gap fraction {gap_slew:.5f}, "
      f"formula {gap_slew_formula:.5f}")
print(f"Debye length {debye*1e3:.4f} mm; Child sheath at 150 eV {s_high*1e3:.3f} mm")
print(f"Child-field transit at 150 eV: Bohm entry {transit_bohm*1e9:.1f} ns, "
      f"zero-speed bound {transit_bound*1e9:.1f} ns")
print("Transit: period (us), displacement (eV), gap part, reset flux/mean:")
for period, W, part, flux in transit_rows:
    print(f"  {period*1e6:.1f}  {W:.3f}  {part:.4f}  {flux:.3f}")
print(f"Rough gas inputs: {pressure_mTorr:.1f} mTorr, {gas_T:.0f} K, "
      f"cross-section {sigma*1e4:.1e} cm2")
print(f"Mean free path {mfp*1e3:.2f} mm; collision probability {collision:.4f}")
print(f"Transverse ion temperature {Ti:.3f} eV: one-axis rms angle "
      f"{angles[0]:.3f} deg at 50 eV, {angles[1]:.3f} deg at 150 eV")
print("PASS")
```

Output:

```
Input: Te 3.0 eV, edge density 2.0e+10 cm^-3
Input: period 5.0 us, capacitance 40.0 pF/cm2
Input: peaks (50.0, 150.0) eV, weights (0.6, 0.4), half-width 10.0 eV
Ideal waveform: 1000 samples, largest CDF error 0.000500
Slope at 50 eV: 3.3333 eV/us; formula 3.3333
Ideal waveform, phase t/T and ion energy (eV):
  0.10  46.267
  0.30  50.000
  0.50  53.733
  0.70  147.353
  0.80  150.000
  0.90  152.647
Energy bin (eV), target weight, recovered weight:
   40- 45  0.05451  0.05500
   45- 50  0.24549  0.24500
   50- 55  0.24549  0.24500
   55- 60  0.05451  0.05500
   60-140  0.00000  0.00000
  140-145  0.03634  0.03600
  145-150  0.16366  0.16400
  150-155  0.16366  0.16400
  155-160  0.03634  0.03600
Ion current density: 0.8625 mA/cm2
Floating sheath voltage: 14.037 V
Electron/ion charge ratio without reset: 1.215e-05
Reset fraction 0.050; minimum fraction 0.00929
Reset sheath voltage 5.050 V; ion energy 6.550 eV
Electron/ion charge ratio with reset: 1.00001
Ion charging over one period, Ji*T/C: 107.82 V
With reset: t/T, sheath voltage (V), zero-mean generator (V):
  0.010  5.05  49.96
  0.040  5.05  111.42
  0.100  43.44  87.02
  0.335  48.50  56.55
  0.600  54.93  21.47
  0.650  143.26  -72.93
  0.810  148.50  -95.45
  0.970  153.75  -117.98
Forward circuit: initial sheath voltage -29.48 V
Mean energy displacement, with ramp: 0.102 eV
Mean energy displacement, without ramp: 35.87 eV
High-plateau droop vs design: -32.16 V; formula -32.35 V
Slew 2.0 V/ns: gap fraction 0.01600, formula 0.01600
Debye length 0.0910 mm; Child sheath at 150 eV 1.347 mm
Child-field transit at 150 eV: Bohm entry 110.6 ns, zero-speed bound 150.9 ns
Transit: period (us), displacement (eV), gap part, reset flux/mean:
  5.0  4.832  0.0639  0.370
  20.0  1.511  0.0161  0.605
  80.0  0.380  0.0041  0.902
Rough gas inputs: 2.0 mTorr, 300 K, cross-section 1.0e-14 cm2
Mean free path 15.53 mm; collision probability 0.0831
Transverse ion temperature 0.050 eV: one-axis rms angle 1.281 deg at 50 eV, 0.740 deg at 150 eV
PASS
```
